**Lattice-trapping window of a double-chain crack**

The program tests the load window $D_-<D<D_+$ of a static crack between two chains with neighbour springs $k$, grip springs $g$ and bonds $b$ that snap at half-opening $u_f$. The decay factors $\lambda$ ahead of the tip and $\mu$ behind it fix both edges, and the Griffith load $D_G$ is their geometric mean. Direct solutions of finite chains assert, for four parameter sets, that every site passes its opening test just inside each edge and that some site fails just outside. Total energies of cracks of neighbouring lengths give the Griffith load independently. Further assertions cover the barriers, the stiff-chain estimate, a softening bond tail and the product rule on a lattice with resolved arms. For the porous-layer example the output shows a window of 501 to 854 MPa around a Griffith stress of 654 MPa. Resolving each arm into 50 rows of cells with a scalar displacement widens it to 341 to 1255 MPa, so the width depends strongly on the arm model. These two edges are converged in the length of the lattice but not in the row height.

## Program and output

```python
# RESULT UNDER TEST
# Two mirror-image chains (displacements +u_j, -u_j) are joined by bonds that snap.
# k: spring between chain neighbours, g: spring from atom to grip, b: bond stiffness,
# D: grip displacement, u_f: half-opening at which a bond snaps, w = 2 b u_f^2.
# With lam + 1/lam = 2 + (g+2b)/k and mu + 1/mu = 2 + g/k (both roots below 1),
# a static crack exists for D_minus < D < D_plus, where
#   D_minus = u_f (1-lam)/(1-mu),  D_plus = D_minus mu/lam,
# and the Griffith load D_G = u_f sqrt((g+2b)/g) is their geometric mean.
# Units: nm, N/m, nN, GPa = nN/nm^2, energy N/m nm^2 = 1e-18 J.
import numpy as np
from scipy.linalg import solve_banded
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.constants import k as k_boltzmann, e as e_charge

SITES, TIP = 1201, 600          # TIP is the index of the first intact bond


def bond_array(b, tip=TIP, sites=SITES):
    return np.where(np.arange(sites) >= tip, b, 0.0)


def relax(load, k, g, bonds, held=None, value=0.0):
    """Equilibrium openings from force balance; one site may be held."""
    n = len(bonds)
    band = np.zeros((3, n))
    band[0, 1:] = -k
    band[2, :-1] = -k
    band[1] = 2 * k + g + 2 * bonds
    band[1, 0] -= k
    band[1, -1] -= k
    rhs = np.full(n, g * load)
    if held is not None:
        band[1, held] = 1.0
        band[0, held + 1] = 0.0
        band[2, held - 1] = 0.0
        rhs[held] = value
    return solve_banded((1, 1), band, rhs)


def elastic_energy(u, load, k, g, bonds):
    return (k * np.sum(np.diff(u)**2) + g * np.sum((load - u)**2)
            + 2 * np.sum(bonds * u**2))


def decay_root(x):
    return 1 + x / 2 - np.sqrt(x + x * x / 4)


def window(k, g, b, u_f):
    lam, mu = decay_root((g + 2 * b) / k), decay_root(g / k)
    low = u_f * (1 - lam) / (1 - mu)
    return lam, mu, low, low * mu / lam, u_f * np.sqrt((g + 2 * b) / g)


def is_static_crack(load, k, g, b, u_f):
    u = relax(load, k, g, bond_array(b))
    return bool(np.all(u[:TIP] > u_f) and np.all(u[TIP:] < u_f))


def griffith_from_energies(k, g, b, u_f):
    """Load at which cracks of neighbouring lengths have equal total energy."""
    energies = []
    for tip in (TIP, TIP + 1):
        bonds = bond_array(b, tip)
        energies.append(elastic_energy(relax(1.0, k, g, bonds), 1.0, k, g, bonds))
    return np.sqrt(2 * b * u_f**2 / (energies[0] - energies[1]))


# ---- example: porous carbon-doped oxide layer, rough typical values ----
young, poisson = 12.0, 0.25         # GPa, none
gamma = 3.0                         # J/m^2, fracture energy
thickness, cell = 200.0, 2.0        # nm, layer and pore-network cell
modulus = young * (1 - poisson) / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
arm = thickness / 2
rows = int(round(arm / cell))
g = modulus * cell**2 / arm
k = shear * arm / 3
b = modulus * cell
w = gamma * cell**2
u_f = np.sqrt(w / (2 * b))
lam, mu, d_low, d_high, d_grif = window(k, g, b, u_f)
ratio = mu / lam

# The row-by-row shear energy of a linear profile supports k, up to order cell/arm.
profile = 1 - np.arange(rows) / rows
assert abs(shear * cell * np.sum(profile**2) / k - 1) < 2 * cell / arm

# ---- window and Griffith load from direct solutions ----
griffith_numeric = griffith_from_energies(k, g, b, u_f)
for kk, gg, bb, uu in [(k, g, b, u_f), (1.0, 0.05, 0.02, 1.0),
                       (1.0, 0.3, 5.0, 0.7), (3.0, 0.02, 1.0, 0.2)]:
    l1, m1, low, high, grif = window(kk, gg, bb, uu)
    for edge, inward in ((low, 1), (high, -1)):
        assert is_static_crack(edge * (1 + inward * 1e-6), kk, gg, bb, uu)
        assert not is_static_crack(edge * (1 - inward * 1e-6), kk, gg, bb, uu)
    numeric = griffith_from_energies(kk, gg, bb, uu)
    assert abs(numeric / grif - 1) < 1e-7
    assert low < numeric < high
    assert abs(low * high / numeric**2 - 1) < 1e-7
u_eq = relax(d_grif, k, g, bond_array(b))
assert np.all(np.diff(u_eq[TIP - 100:TIP + 20]) < 0)

# ---- stiff chains: trapping fades ----
stiff_u = relax(1.0, 100 * k, g, bond_array(b, 3000, 6001))
stiff_ratio = stiff_u[2999] / stiff_u[3000]
stiff_estimate = np.sqrt((g + 2 * b) / (100 * k)) - np.sqrt(g / (100 * k))
assert abs(stiff_ratio - 1 - stiff_estimate) < stiff_estimate**2


# ---- barriers from a scan of the tip opening ----
def barriers_scanned(load):
    closed, opened = bond_array(b), bond_array(b, TIP + 1)
    u_start, u_end = relax(load, k, g, closed), relax(load, k, g, opened)
    e_start = elastic_energy(u_start, load, k, g, closed)
    e_end = elastic_energy(u_end, load, k, g, opened) + w
    top = -np.inf
    for t in np.linspace(u_start[TIP], u_end[TIP], 2001):
        u = relax(load, k, g, opened, TIP, t)
        top = max(top, elastic_energy(u, load, k, g, opened) + min(2 * b * t * t, w))
    return top - e_start, top - e_end


def barriers_formula(load):
    return (w * ratio / (ratio - 1) * (1 - load / d_high)**2,
            w / (ratio - 1) * (load / d_low - 1)**2)


for load in (d_grif, 1.1 * d_grif):
    # the finite scan spacing can miss the sharp energy maximum slightly
    assert np.allclose(barriers_scanned(load), barriers_formula(load), rtol=1e-2)
barrier_grif = w * (np.sqrt(ratio) - 1) / (np.sqrt(ratio) + 1)
assert abs(barriers_scanned(d_grif)[0] / barrier_grif - 1) < 1e-2

# ---- bond with a linear softening tail and unchanged energy ----
tail = 1.25
u_c, u_e = u_f / np.sqrt(tail), u_f * np.sqrt(tail)
per_load = relax(1.0, k, g, bond_array(b, TIP + 1), TIP, 0.0)
per_open = relax(0.0, k, g, bond_array(b, TIP + 1), TIP, 1.0)
t = np.linspace(0.9 * u_c, 1.1 * u_e, 20001)
force = np.where(t < u_c, 2 * b * t,
                 2 * b * u_c * np.clip((u_e - t) / (u_e - u_c), 0, None))
pull = k * (per_load[TIP + 1] + per_load[TIP - 1]) + g
resist = 2 * k + g - k * (per_open[TIP + 1] + per_open[TIP - 1])
branch = (force + resist * t) / pull
assert np.all(branch * per_load[TIP + 1] + t * per_open[TIP + 1] < u_c)
assert np.all(branch * per_load[TIP - 1] + t * per_open[TIP - 1] > u_e)
tail_high, tail_low = branch[t < u_f].max(), branch[t > u_f].min()
assert abs(tail_high / (d_grif * np.sqrt(ratio / tail)) - 1) < 1e-3
assert abs(tail_low / (d_grif / np.sqrt(ratio / tail)) - 1) < 1e-3


# ---- inertia: cut the tip bond at rest and see whether the crack keeps going ----
def keeps_running(load):
    tip, sites = 150, 401
    alive = bond_array(b, tip, sites)
    u = relax(load, k, g, alive)
    alive[tip] = 0.0
    speed = np.zeros(sites)
    dt = 0.1 / np.sqrt(k)           # unit mass
    for _ in range(2500):
        stretch = k * np.diff(u)
        acc = g * (load - u) - 2 * alive * u
        acc[:-1] += stretch
        acc[1:] -= stretch
        speed += dt * acc
        u = u + dt * speed
        alive[u > u_f] = 0.0
        if np.count_nonzero(alive == 0) - tip >= 40:
            return True
    return False


run_low, run_high = 0.95 * d_grif, 0.9999 * d_high
assert not keeps_running(run_low) and keeps_running(run_high)
for _ in range(10):
    middle = 0.5 * (run_low + run_high)
    if keeps_running(middle):
        run_high = middle
    else:
        run_low = middle
assert 0.98 * d_grif < run_high < 0.999 * d_high


# ---- arm resolved into rows of cells (scalar displacement) ----
def resolved_openings(half):
    cols = 2 * half
    kx, ky = shear * cell, modulus * cell
    dx = np.full(cols, 2.0)
    dx[0] = dx[-1] = 1.0
    dy = np.full(rows, 2.0)
    dy[0] = 1.0
    lx = sparse.diags([-np.ones(cols - 1), dx, -np.ones(cols - 1)], [-1, 0, 1])
    ly = sparse.diags([-np.ones(rows - 1), dy, -np.ones(rows - 1)], [-1, 0, 1])
    ground = np.zeros((cols, rows))
    ground[half:, 0] = 2 * b
    matrix = (kx * sparse.kron(lx, sparse.identity(rows))
              + ky * sparse.kron(sparse.identity(cols), ly)
              + sparse.diags(ground.ravel()))
    rhs = np.zeros((cols, rows))
    rhs[:, -1] = ky
    u = spsolve(matrix.tocsc(), rhs.ravel()).reshape(cols, rows)
    return u[half - 1, 0], u[half, 0]


short = resolved_openings(2 * rows)
full = resolved_openings(4 * rows)
ratio_rows = full[0] / full[1]
shift_rows = ratio_rows - short[0] / short[1]
assert abs(full[0] * full[1] * (g + 2 * b) / g - 1) < 1e-6
assert abs(shift_rows) < 1e-3 * ratio_rows

# ---- conversion to stress and sizes of neglected effects ----
to_mpa = 1000 * 2 * b * g / (g + 2 * b) / cell**2
to_ev = 1e-18 / e_charge
sigma_cont = 1000 * np.sqrt(2 * modulus * gamma / thickness)
assert abs(to_mpa * d_grif / sigma_cont - 1) < cell / thickness
temperature, attempt, life = 398.0, 1e12, 10 * 365.25 * 86400
barrier_life = k_boltzmann * temperature * np.log(attempt * life) / e_charge
thermal_drop = np.sqrt(barrier_life * (ratio - 1) / (w * to_ev * ratio))
assert abs(barriers_formula(d_high * (1 - thermal_drop))[0] * to_ev
           / barrier_life - 1) < 1e-9
gamma_wet, film_stress = 1.5, 0.060     # J/m^2, GPa; rough values
film_energy = film_stress**2 * thickness * (1 - poisson) / young

print(f"Young modulus (rough input)            {young:.1f} GPa")
print(f"Poisson ratio (rough input)            {poisson:.2f}")
print(f"fracture energy (rough input)          {gamma:.1f} J/m^2")
print(f"layer thickness (input)                {thickness:.0f} nm")
print(f"pore-network cell (rough input)        {cell:.1f} nm")
print(f"confined modulus M                     {modulus:.2f} GPa")
print(f"shear modulus                          {shear:.2f} GPa")
print(f"chain spring k                         {k:.2f} N/m")
print(f"grip spring g                          {g:.4f} N/m")
print(f"ligament stiffness b                   {b:.2f} N/m")
print(f"ligament energy w                      {w * to_ev:.2f} eV")
print(f"snapping half-opening u_f              {u_f:.4f} nm")
print(f"ligament strain at snapping            {2 * u_f / cell:.3f}")
print(f"decay factor ahead, lambda             {lam:.5f}")
print(f"decay factor behind, mu                {mu:.5f}")
print(f"opening ratio R = mu/lambda            {ratio:.4f}")
print(f"u_0 at Griffith load, direct solve     {u_eq[TIP - 1]:.4f} nm")
print(f"u_1 at Griffith load, direct solve     {u_eq[TIP]:.4f} nm")
print(f"lower edge D_minus                     {d_low:.4f} nm")
print(f"Griffith load D_G, formula             {d_grif:.4f} nm")
print(f"Griffith load, from total energies     {griffith_numeric:.4f} nm")
print(f"upper edge D_plus                      {d_high:.4f} nm")
print(f"lower edge as stress                   {to_mpa * d_low:.1f} MPa")
print(f"Griffith load as stress                {to_mpa * d_grif:.1f} MPa")
print(f"upper edge as stress                   {to_mpa * d_high:.1f} MPa")
print(f"continuum Griffith stress              {sigma_cont:.1f} MPa")
print(f"energy release rate at lower edge      {gamma / ratio:.3f} J/m^2")
print(f"energy release rate at upper edge      {gamma * ratio:.3f} J/m^2")
print(f"barrier at Griffith load               {barrier_grif * to_ev:.3f} eV")
print(f"R with k 100 times larger              {stiff_ratio:.4f}")
print(f"stiff-chain estimate of that R         {1 + stiff_estimate:.4f}")
print(f"tail length ratio q (input)            {tail:.2f}")
print(f"lower edge with tail                   {to_mpa * tail_low:.1f} MPa")
print(f"upper edge with tail                   {to_mpa * tail_high:.1f} MPa")
print(f"running threshold after a cut          {to_mpa * run_high:.1f} MPa")
print(f"running threshold / Griffith load      {run_high / d_grif:.4f}")
print(f"rows in resolved arm                   {rows:d}")
print(f"R with resolved arm                    {ratio_rows:.4f}")
print(f"shift of that R on doubling length     {shift_rows:.1e}")
print(f"lower edge, resolved arm               {to_mpa * d_grif / np.sqrt(ratio_rows):.1f} MPa")
print(f"upper edge, resolved arm               {to_mpa * d_grif * np.sqrt(ratio_rows):.1f} MPa")
print(f"temperature of use (input)             {temperature:.0f} K")
print(f"attempt rate (rough input)             {attempt:.0e} 1/s")
print(f"service time (input)                   {life:.3e} s")
print(f"barrier crossed once in that time      {barrier_life:.3f} eV")
print(f"thermal lowering of upper edge         {100 * thermal_drop:.2f} percent")
print(f"wet fracture energy (rough input)      {gamma_wet:.1f} J/m^2")
print(f"factor on Griffith load when wet       {np.sqrt(gamma_wet / gamma):.4f}")
print(f"far-field layer strain at Griffith     {to_mpa * d_grif / 1000 / modulus:.4f}")
print(f"in-plane film stress (rough input)     {1000 * film_stress:.0f} MPa")
print(f"energy stored by that film stress      {film_energy:.4f} J/m^2")
print("OK")
```

Running it gives:

```
Young modulus (rough input)            12.0 GPa
Poisson ratio (rough input)            0.25
fracture energy (rough input)          3.0 J/m^2
layer thickness (input)                200 nm
pore-network cell (rough input)        2.0 nm
confined modulus M                     14.40 GPa
shear modulus                          4.80 GPa
chain spring k                         160.00 N/m
grip spring g                          0.5760 N/m
ligament stiffness b                   28.80 N/m
ligament energy w                      74.90 eV
snapping half-opening u_f              0.4564 nm
ligament strain at snapping            0.456
decay factor ahead, lambda             0.55200
decay factor behind, mu                0.94177
opening ratio R = mu/lambda            1.7061
u_0 at Griffith load, direct solve     0.5962 nm
u_1 at Griffith load, direct solve     0.3494 nm
lower edge D_minus                     3.5118 nm
Griffith load D_G, formula             4.5871 nm
Griffith load, from total energies     4.5871 nm
upper edge D_plus                      5.9916 nm
lower edge as stress                   500.7 MPa
Griffith load as stress                654.0 MPa
upper edge as stress                   854.3 MPa
continuum Griffith stress              657.3 MPa
energy release rate at lower edge      1.758 J/m^2
energy release rate at upper edge      5.118 J/m^2
barrier at Griffith load               9.944 eV
R with k 100 times larger              1.0558
stiff-chain estimate of that R         1.0543
tail length ratio q (input)            1.25
lower edge with tail                   559.8 MPa
upper edge with tail                   764.1 MPa
running threshold after a cut          760.7 MPa
running threshold / Griffith load      1.1631
rows in resolved arm                   50
R with resolved arm                    3.6821
shift of that R on doubling length     4.0e-06
lower edge, resolved arm               340.8 MPa
upper edge, resolved arm               1255.0 MPa
temperature of use (input)             398 K
attempt rate (rough input)             1e+12 1/s
service time (input)                   3.156e+08 s
barrier crossed once in that time      1.619 eV
thermal lowering of upper edge         9.46 percent
wet fracture energy (rough input)      1.5 J/m^2
factor on Griffith load when wet       0.7071
far-field layer strain at Griffith     0.0454
in-plane film stress (rough input)     60 MPa
energy stored by that film stress      0.0450 J/m^2
OK
```
